# Maxwell-Wagner relaxation of two conducting dielectric layers in series

## 1. A layer that blocks and a layer that conducts

Put a perfectly insulating layer, number 1, on a conducting dielectric layer, number 2, and place the pair between flat electrodes. The thicknesses are $d_1,d_2$ and the permittivities $\varepsilon_1,\varepsilon_2$; layer 2 has conductivity $\sigma_2$. At time zero a voltage is applied and then held.

Per unit area, layer 1 is a capacitor $C_1=\varepsilon_1/d_1$. Layer 2 is a capacitor $C_2=\varepsilon_2/d_2$ in parallel with a resistance $R_2=d_2/\sigma_2$. Charge crosses layer 2 and collects at the interface, until all the voltage lies across layer 1.

To find the rate, let $u$ be the voltage across layer 2, so that layer 1 carries $V-u$. The same total current passes through both layers:

$$
C_1\frac{d(V-u)}{dt}=C_2\frac{du}{dt}+\frac{u}{R_2}.
$$

Since $V$ is constant, $(C_1+C_2)\,du/dt=-u/R_2$. The decay time is therefore

$$
\tau=R_2(C_1+C_2)
=\frac{d_2}{\sigma_2}\left(\frac{\varepsilon_1}{d_1}+\frac{\varepsilon_2}{d_2}\right)
=\frac{\varepsilon_1d_2+\varepsilon_2d_1}{\sigma_2d_1}.
$$

Although the layers are in series, the capacitances add. A source that holds the voltage keeps the potential difference between the electrodes fixed, so when the interface potential changes, the voltages across both capacitors change by the same amount. Seen from the interface, the two capacitors are therefore in parallel. This is why each permittivity is multiplied by the thickness of the opposite layer.

## 2. Both layers conduct

Now let layer 1 have conductivity $\sigma_1$. The assumptions are:

- the layers are uniform and wide, so fields depend on depth alone;
- permittivities and conductivities are constant in time and independent of field;
- conduction is ohmic, and the electrodes supply and remove carriers freely;
- mobile charge at the interface forms a sheet of negligible thickness.

The algebra is in atomic units, where the elementary charge is 1 and $\varepsilon_i=\kappa_i/(4\pi)$, with $\kappa_i$ the relative permittivity. Gauss's law then reads $d(\varepsilon E)/dx=\rho$, with $\rho$ the free charge density. The field is positive from layer 1 towards layer 2, $V$ is the voltage drop in that direction, and $s$ is the free interface charge per area. Thus

$$
d_1E_1+d_2E_2=V,\qquad \varepsilon_2E_2-\varepsilon_1E_1=s.
$$

Multiply the first equation by $\varepsilon_2$ and subtract $d_2$ times the second; $E_2$ drops out. Multiply the first by $\varepsilon_1$ and add $d_1$ times the second; $E_1$ drops out. With $A=\varepsilon_1d_2+\varepsilon_2d_1$,

$$
E_1=\frac{\varepsilon_2V-d_2s}{A},\qquad
E_2=\frac{\varepsilon_1V+d_1s}{A}.
$$

The current $\sigma_1E_1$ brings charge to the interface and $\sigma_2E_2$ takes it away:

$$
\frac{ds}{dt}=\sigma_1E_1-\sigma_2E_2
=\frac{(\sigma_1\varepsilon_2-\sigma_2\varepsilon_1)V-(\sigma_1d_2+\sigma_2d_1)s}{A}.
$$

Define $B=\sigma_1d_2+\sigma_2d_1$ and $\Delta=\varepsilon_2\sigma_1-\varepsilon_1\sigma_2$. At constant $V$ this is $ds/dt=(V\Delta-Bs)/A$, a linear equation with the single decay time

$$
\boxed{\tau=\frac AB=\frac{\varepsilon_1d_2+\varepsilon_2d_1}{\sigma_1d_2+\sigma_2d_1}}
$$

For a voltage step applied to uncharged layers,

$$
s(t)=\frac{V\Delta}{B}\left(1-e^{-t/\tau}\right).
$$

If the electrodes are later short-circuited, $V=0$ and the stored charge decays with the same $\tau$.

## 3. Reading the formula

**Start and end.** Immediately after the step $s=0$, and the fields are $E_1=\varepsilon_2V/A$ and $E_2=\varepsilon_1V/A$: the permittivities divide the voltage. In the steady state the currents are equal, $\sigma_1E_1=\sigma_2E_2$. Together with the voltage condition this gives $E_1=\sigma_2V/B$ and $E_2=\sigma_1V/B$: the conductivities divide the voltage. The relaxation is the passage from one division to the other.

**A weighted mean.** Each layer has its own time $\tau_i=\varepsilon_i/\sigma_i$. Substituting $\varepsilon_i=\sigma_i\tau_i$ in $A$,

$$
\tau=\frac{\sigma_1d_2\,\tau_1+\sigma_2d_1\,\tau_2}{\sigma_1d_2+\sigma_2d_1}.
$$

The weights are positive and add to one, so $\tau$ lies between $\tau_1$ and $\tau_2$.

**Equal layer times.** If $\tau_1=\tau_2$, then $\Delta=0$. Both divisions of the voltage agree, and a step from rest leaves the interface uncharged. Charge placed there by other means would still decay with $\tau$.

**Thickness.** Multiplying both thicknesses by one factor leaves $\tau$ unchanged, because the factor cancels between $A$ and $B$. Within this model the thickness ratio matters and the total thickness does not.

**A laminate.** Let the pair be repeated $N$ times, starting from rest. The equations are satisfied by equal fields in all layers of type 1 and equal fields in all layers of type 2. Each pair carries $V/N$, and successive interfaces carry $s,-s,s,\ldots$. The charge equation is the one above with $V$ replaced by $V/N$, so the step response has the same $\tau$.

## 4. What the electrodes measure

The interface charge is not measured directly. The charge per area delivered by the source is the charge on the electrode plus the charge that has passed into layer 1:

$$
Q(t)=\varepsilon_1E_1(t)+\sigma_1\int_0^tE_1(t')\,dt'.
$$

The field $E_1$ goes exponentially from $\varepsilon_2V/A$ to $\sigma_2V/B$. The difference between these values contains

$$
\varepsilon_2B-\sigma_2A
=\varepsilon_2\sigma_1d_2+\varepsilon_2\sigma_2d_1-\sigma_2\varepsilon_1d_2-\sigma_2\varepsilon_2d_1
=d_2\Delta,
$$

and therefore

$$
\frac{E_1(t)}V=\frac{\sigma_2}{B}+\frac{d_2\Delta}{AB}e^{-t/\tau}.
$$

Write $g(t)=1-e^{-t/\tau}$. The first term of $Q/V$ is $\varepsilon_1\varepsilon_2/A-\varepsilon_1d_2\Delta\,g/(AB)$. The integral contributes $\sigma_1\sigma_2t/B+\sigma_1d_2\Delta\,\tau g/(AB)$. Since $\tau=A/B$, the terms in $g$ add to

$$
\frac{d_2\Delta}{AB^2}(\sigma_1A-\varepsilon_1B)\,g,
\qquad
\sigma_1A-\varepsilon_1B=d_1(\sigma_1\varepsilon_2-\varepsilon_1\sigma_2)=d_1\Delta .
$$

The result is

$$
\frac{Q(t)}V=C_\infty+Gt+\Delta C\,(1-e^{-t/\tau}),
$$

$$
C_\infty=\frac{\varepsilon_1\varepsilon_2}{A},\qquad
G=\frac{\sigma_1\sigma_2}{B},\qquad
\Delta C=\frac{d_1d_2\Delta^2}{AB^2}.
$$

$C_\infty$ is the ordinary series capacitance, $G$ is the dc conductance, and $\Delta C\ge0$ is the capacitance added by the interface charge. The square shows that the sign of $s$ does not matter.

For an alternating voltage, regard $V(t)=V_0e^{i\omega t}$ as a succession of small steps $i\omega V_0e^{i\omega t'}dt'$. Each step produces the response above. With $K=Q/V$, adding them gives the complex capacitance

$$
C(\omega)=i\omega\int_0^\infty K(u)e^{-i\omega u}\,du
=C_\infty+\frac{\Delta C}{1+i\omega\tau}+\frac{G}{i\omega},
$$

where a vanishingly small damping factor makes the integral converge. The loss is

$$
-\operatorname{Im}C=\frac{\Delta C\,\omega\tau}{1+\omega^2\tau^2}+\frac G\omega .
$$

After the dc part $G/\omega$ is subtracted, put $x=\omega\tau$. The derivative of $x/(1+x^2)$ is $(1-x^2)/(1+x^2)^2$, so the peak is at $\omega\tau=1$ and its height is $\Delta C/2$. A loss peak of this kind needs no rotating dipoles.

## 5. The electrical condition matters

Suppose a resistance $r$, multiplied by the electrode area, stands between source and film. The total current density is the same in each layer and in the resistor:

$$
\varepsilon_i\frac{dE_i}{dt}+\sigma_iE_i=\frac{V-U}{r},\qquad U=d_1E_1+d_2E_2 .
$$

For the free decay set $V=0$ and let all fields vary as $e^{-t/\theta}$. Then $(\sigma_i-\varepsilon_i/\theta)E_i=-U/r$. Solve for $E_i$, multiply by $d_i$, add the layers, and divide by $U$, which is nonzero when $\tau_1\ne\tau_2$:

$$
r+\frac{d_1}{\sigma_1-\varepsilon_1/\theta}+\frac{d_2}{\sigma_2-\varepsilon_2/\theta}=0 .
$$

This has two roots, and two limits are simple.

- **Small $r$.** At finite $\theta$ the two fractions must cancel: $d_1(\sigma_2-\varepsilon_2/\theta)+d_2(\sigma_1-\varepsilon_1/\theta)=0$, or $B=A/\theta$. This is the Maxwell-Wagner time. In the other root $\theta$ tends to zero, the conductivities are negligible beside $\varepsilon_i/\theta$, and the equation becomes $r=\theta\,(d_1/\varepsilon_1+d_2/\varepsilon_2)$. The bracket is $A/(\varepsilon_1\varepsilon_2)=1/C_\infty$, so $\theta=rC_\infty$, the charging time of the circuit.
- **Large $r$.** A denominator must vanish, so $\theta=\tau_1$ or $\theta=\tau_2$. The source now controls the current, and each layer relaxes by itself.

The boxed formula therefore belongs to controlled voltage. A film that is charged and then disconnected relaxes with the two layer times instead, each with an amplitude equal to the voltage across that layer at disconnection. If a nearly insulating layer has already taken almost all the voltage, only its own time is seen.

## 6. A TiO2 film on a barrier oxide

Take a 10 nm barrier oxide with $\kappa_1=9$ and a 50 nm conducting amorphous TiO2 film with $\kappa_2=40$, at 300 K. The TiO2 has $10^{19}$ carriers per cm$^3$ with a drift mobility of $10^{-4}$ cm$^2$/Vs, limited by traps. Its conductivity, the product of charge, density and mobility, is $1.602\times10^{-4}$ S/cm. The barrier has $10^{-13}$ S/cm. All of these are rough typical values. The step is 20 mV, positive on the barrier side.

The layer times are 7.969 s for the barrier and 22.11 ns for the TiO2. The ratio $\sigma_1d_2/(\sigma_2d_1)$ is $3.121\times10^{-9}$, so $\sigma_1$ can be dropped from $B$:

$$
\tau\simeq\tau_2\left(1+\frac{\kappa_1d_2}{\kappa_2d_1}\right)
=22.11\left(1+\frac{9\times50}{40\times10}\right)\ \text{ns}
\simeq 47\ \text{ns}.
$$

This is about $1.9\times10^9$ atomic units of time. The loss peak is near 3.4 MHz.

The weighted mean shows how a barrier time of seconds enters a result in nanoseconds. Its weight is about $3.121\times10^{-9}$, and this times 7.969 s is 24.9 ns. The TiO2 supplies the other 22.1 ns. Weighting each layer by its own thickness would give 23.1 ns, about half the correct value.

The initial barrier field is

$$
E_1(0)=\frac{\kappa_2V}{\kappa_1d_2+\kappa_2d_1}
=\frac{40\times20\ \text{mV}}{850\ \text{nm}},
$$

which is 0.0094 MV/cm. The final value is 20 mV over 10 nm, or 0.020 MV/cm. The TiO2 field meanwhile falls from 0.0021 MV/cm to about $10^{-11}$ MV/cm.

The capacitance rises from 0.375 to 0.797 µF/cm$^2$, a factor 2.125. This equals $\tau/\tau_2$ because, with $\sigma_1$ negligible, the final capacitance is $\varepsilon_1/d_1$ and its ratio to $C_\infty$ is $A/(\varepsilon_2d_1)$. The interface charge is minus this capacitance times 20 mV, or $-0.0159$ µC/cm$^2$. It is negative because the positive barrier electrode attracts electrons through the TiO2.

## 7. Charge that is not a sheet

Electrons at the interface spread by diffusion. Let $n$ be the carrier density and $T$ the temperature in energy units. The Einstein relation gives the diffusion constant $D=\sigma_2T/n=\lambda^2/\tau_2$, where $\lambda=\sqrt{\varepsilon_2T/n}$ is the screening length, here 2.391 nm.

Let $x$ run from the interface into the TiO2, neglect $\sigma_1$, and let all quantities decay as $e^{-t/\theta}$. The total current $j$ is uniform in depth. With $\rho=\varepsilon_2E'$, where a prime means $d/dx$,

$$
j=\left(\sigma_2-\frac{\varepsilon_2}{\theta}\right)E-D\varepsilon_2E'' .
$$

At the outer ohmic contact the excess density vanishes, so $E'(d_2)=0$. The solution is

$$
E=a+b\cosh\frac{d_2-x}{\ell},\qquad
a=\frac{j}{\sigma_2-\varepsilon_2/\theta},\qquad
\ell=\frac{\lambda}{\sqrt{1-\tau_2/\theta}} .
$$

In the barrier $j=-\varepsilon_1E_1/\theta$, which gives $a=-\varepsilon_1E_1/(\sigma_2\theta-\varepsilon_2)$. No charge sheet remains at $x=0$, so $\varepsilon_2E(0)=\varepsilon_1E_1$. For $d_2\gg\ell$ the hyperbolic sine and cosine are nearly equal at $x=0$, and the integral of the second term is $\ell\,[E(0)-a]$. Zero total voltage then requires

$$
d_1E_1+a(d_2-\ell)+\ell\,\frac{\varepsilon_1}{\varepsilon_2}E_1=0 .
$$

Inserting $a$ and solving for $\theta$,

$$
\theta=\tau_2+\frac{\varepsilon_1}{\sigma_2}\,
\frac{d_2-\ell}{d_1+\varepsilon_1\ell/\varepsilon_2}.
$$

As $\ell\to0$ this returns $\tau$. A finite $\ell$ moves the charge away from the barrier and shortens its path through the film; both changes reduce $\theta$.

A numerical solution of the same drift-diffusion model, without the approximation $d_2\gg\ell$, gives 43.63 ns, which is 7.1% below the sheet result. The formula agrees: this time gives $\ell\simeq3.4$ nm, and since $\varepsilon_1/\sigma_2=(9/40)\tau_2\simeq4.97$ ns,

$$
\theta\simeq22.11+4.97\times\frac{46.6}{10.77}\simeq43.6\ \text{ns}.
$$

The linear treatment is justified here. The interface field times the screening length is about 1.1 mV with the sheet value of the field. With spread charge the whole drop across the accumulation layer is about 1.0 mV. This is well below the thermal voltage of about 26 mV, so the carrier density at the interface changes by only about 4%. The interface charge is 0.2% of the carriers in the film. These figures count the applied step alone. A built-in 0.3 V at the barrier electrode changes the equilibrium density at the interface by a factor 0.5 or 1.7, depending on its sign, but shifts $\theta$ by less than 1%. Spread charge also moves the loss peak from 3.4 to 3.6 MHz and lowers the low-frequency capacitance from 0.797 to 0.756 µF/cm$^2$, which is $1/(d_1/\varepsilon_1+\lambda/\varepsilon_2)$.

## 8. How a real film departs from the model

The conductivity of amorphous TiO2 depends strongly on its oxygen deficiency and preparation, so 47 ns describes the chosen film and not TiO2 in general. A nearly stoichiometric film can be far more resistive. While $\sigma_2d_1\gg\sigma_1d_2$, the formula gives $\tau\propto1/\sigma_2$. If the resistance comes from a low carrier density, however, the sheet picture fails too: $\lambda$ grows as $n^{-1/2}$ and reaches the film thickness near $2\times10^{16}$ cm$^{-3}$. The error is large well before that: the drift-diffusion model of Section 7 gives a time 21% below $\tau$ at $10^{18}$ cm$^{-3}$ and 58% below it at $10^{17}$ cm$^{-3}$.

**Contacts.** The model assumes carriers up to both faces of the TiO2. An unmatched outer contact can deplete a width $w$ of the TiO2 next to the electrode. The field in the depleted part rises linearly to $nw/\varepsilon_2$, and its integral is the potential $\Phi=nw^2/(2\varepsilon_2)$, so $w=\sqrt{2\varepsilon_2\Phi/n}$. For an assumed 0.3 V, $w=11.52$ nm.

On the time scale of $\tau$ the depleted part acts as additional barrier. The blocking capacitance becomes $1/(d_1/\varepsilon_1+w/\varepsilon_2)$ and the conducting thickness becomes $d_2-w$. The argument of Section 1 then gives the formula of Section 7 with $\ell$ replaced by $w$:

$$
22.11+4.97\times\frac{38.48}{12.59}\simeq37.3\ \text{ns},
$$

which is 21% below $\tau$. This estimate treats the depletion edge as sharp; linearized drift-diffusion with a soft edge and spread interface charge gives about 35 ns. The depleted part does not block for ever. If carriers cross it by drift and diffusion, its resistance per area is about $e^{\Phi/T}\,(Tw/2\Phi)/\sigma_2$, some $10^3$ times that of the undepleted film. Multiplying by $\varepsilon_1/d_1+\varepsilon_2/w$ gives a second relaxation of order 0.1 ms, with its own loss peak, in which the capacitance climbs to the value it has with an ohmic contact, 0.756 µF/cm$^2$ with spread charge. This time neglects image-force lowering at a contact field near 0.5 MV/cm, which shortens it to about 0.06 ms for an image permittivity of 40 and to about 0.008 ms for 6. A depleted outer contact therefore adds a slow process as well as shifting the fast one. A similar depletion at the barrier face would require, without fixed interface charge, about 2 MV/cm in the barrier.

**Temperature.** If the TiO2 conductivity is activated with an assumed 0.2 eV, heating to 360 K reduces $\tau$ to 12.9 ns, with the permittivities, thicknesses and barrier conductivity held fixed. At fixed carrier density this factor of 3.6 is the largest change of the fast time among those estimated here. Lowering the density to $10^{17}$ cm$^{-3}$ at fixed mobility lengthens the time about 40-fold.

**Circuit.** A 50 ohm resistance and a square pad of side 50 µm raise the slow time to 47.5 ns, by 1.1%. At fixed resistance $r$ grows with the pad area, so a large pad departs further from voltage control.

**Carrier statistics.** The carrier density is 0.40 of the effective band density for a free-electron mass. In that band model degeneracy lengthens $\lambda$ by 6.7%. Trapped carriers make this a rough estimate, since most of them are not in the band. If they fill an exponential tail of states, its characteristic temperature replaces $T$ in $\lambda$; for 600 to 900 K the formula of Section 7 then gives a spread-charge correction of 10 to 12% instead of 7%. This assumes that the traps release carriers in a time short against $\tau$. With an attempt frequency of $10^{12}$ s$^{-1}$, release takes about 2 ns from a depth of 0.2 eV but about 23 ns from 0.26 eV, where the assumption is no longer safe.

**Barrier.** The final field due to the step is 0.4% of an assumed breakdown field of 5 MV/cm. A built-in 0.3 V at the barrier electrode would add about 0.28 MV/cm, or 6% of it. For a 2 eV barrier and a tunnelling mass of 0.3 electron masses, tunnelling and thermal emission together give about $5\times10^{-19}$ of the assumed ohmic conductance. Leakage through defects is represented by $\sigma_1$; even a millionfold increase in it would change $\tau$ by about 0.3%. These statements hold for a 10 nm barrier at 20 mV. A thinner or lower barrier, or a larger voltage, needs a new estimate: lowering the barrier height from 2 eV to 1 eV raises the ratio to about 0.02. Both ratios neglect the image force. With metals on both sides and an image permittivity from 9 down to 3, they become $1\times10^{-18}$ to $5\times10^{-18}$ and 0.035 to 0.09.

The corrections were computed one at a time and should not simply be added, since depletion, for instance, also changes where the mobile charge collects.

## Values computed for the example and the checks

```
INPUTS (rough typical values)
Barrier thickness: 10 nm
TiO2 thickness: 50 nm
Barrier relative permittivity: 9
TiO2 relative permittivity: 40
TiO2 carrier density: 1e+19 cm^-3
TiO2 drift mobility: 0.0001 cm2/Vs
Barrier conductivity: 1e-13 S/cm
TiO2 conductivity: 0.0001602 S/cm
Voltage step: 20 mV
Temperature: 300 K
RELAXATION
Barrier own time: 7.969 s
TiO2 own time: 22.11 ns
Maxwell-Wagner time: 46.97 ns
Maxwell-Wagner time, converted: 1.942e+09 atomic units
Same-layer weighting (wrong): 23.1 ns
Relaxation frequency: 3.388 MHz
sig1*d2/(sig2*d1): 3.121e-09
Initial barrier field: 0.009412 MV/cm
Initial TiO2 field: 0.002118 MV/cm
Final barrier field: 0.02 MV/cm
Final TiO2 field: 1.248e-11 MV/cm
Final interface charge: -0.01594 uC/cm2
Fast capacitance: 0.375 uF/cm2
Added slow capacitance: 0.4219 uF/cm2
Low-frequency capacitance: 0.7969 uF/cm2
NEGLECTED EFFECTS
Screening length: 2.391 nm
Time with spread charge: 43.63 ns
Change from spread charge: -7.11 %
Potential across screening length: 1.076 mV
Interface charge/carrier supply: 0.001989
Carrier density/band density: 0.3985
Degenerate screening-length factor: 1.067
Assumed contact potential: 0.3 V
Depletion width: 11.52 nm
Time with depletion: 37.31 ns
Change from depletion: -20.6 %
External resistance: 50 ohm
Square pad side: 50 um
Time with external resistance: 47.51 ns
Change from resistance: 1.13 %
Assumed activation energy: 0.2 eV
Higher temperature of use: 360 K
Time at higher temperature: 12.94 ns
Assumed breakdown field: 5 MV/cm
Field/breakdown field: 0.004
Assumed tunnel barrier: 2 eV
Assumed tunnelling mass: 0.3 electron masses
Tunnel+thermal/ohmic conductance: 4.7e-19
```
